# How a 10 meV enthalpy error shifts a polymorph transition temperature: verification in Python

```python
"""
Result under test: a constant error d in the enthalpy difference of two phases
shifts their predicted transition temperature by d/DS, which is about 230 K for
d = 10 meV and DS = kB/2 per formula unit (f.u.).
Phase A is stable at low temperature, phase B at high temperature; D = B minus A.
DG, DH, DS, DC: differences of Gibbs energy, enthalpy, entropy, heat capacity.
Energies are in meV per f.u., temperatures in K. Model: nine harmonic modes per
f.u.; phase B has the modes of phase A multiplied by one softening factor.
Free energies are explicit sums over oscillator levels; transitions are roots.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

MEV = const.e * 1e-3                       # joule per meV
KB = const.k / MEV                         # meV per K
T0 = 700.0
DS = 0.5 * KB
ERROR = 10.0
ATOMS = 3
MODES_A = np.array([15., 20., 25., 35., 45., 50., 60., 70., 80.])
LEVELS = np.arange(6000)


def free_energy(T, modes, zero_point=True):
    """Vibrational free energy from an explicit sum over levels."""
    sums = np.exp(-np.outer(modes / (KB * T), LEVELS)).sum(axis=1)
    return -KB * T * np.log(sums).sum() + (0.5 * modes.sum() if zero_point else 0.0)


def entropy(T, modes):
    x = modes / (KB * T)
    return KB * np.sum(x / np.expm1(x) - np.log(-np.expm1(-x)))


def heat_capacity(T, modes):
    x = modes / (KB * T)
    return KB * np.sum(x**2 * np.exp(x) / np.expm1(x)**2)


def softening_for(entropy_difference):
    """Mode ratio B/A that gives the wanted entropy difference at T0."""
    return brentq(lambda s: entropy(T0, s * MODES_A) - entropy(T0, MODES_A)
                  - entropy_difference, 0.8, 1.0, xtol=1e-14)


def vib_difference(T, s, zero_point=True):
    return (free_energy(T, s * MODES_A, zero_point)
            - free_energy(T, MODES_A, zero_point))


soft = softening_for(DS)
static = -vib_difference(T0, soft)         # static energy that puts DG(T0) = 0


def gibbs(T, extra=0.0, zero_point=True):
    return static + extra + vib_difference(T, soft, zero_point)


def transition(extra=0.0, zero_point=True):
    return brentq(lambda T: gibbs(T, extra, zero_point), 50.0, 4000.0, xtol=1e-10)


# Entropy: numerical slope of the level sums, at T0 and in the classical limit
h = 0.5
slope_entropy = -(gibbs(T0 + h) - gibbs(T0 - h)) / (2 * h)
assert abs(slope_entropy / DS - 1) < 1e-5
T_hot, h_hot = 20000.0, 10.0
hot_entropy = -(gibbs(T_hot + h_hot) - gibbs(T_hot - h_hot)) / (2 * h_hot)
classical_entropy = -len(MODES_A) * KB * np.log(soft)
assert abs(hot_entropy / classical_entropy - 1) < 1e-3
soft_classical = np.exp(-DS / (KB * len(MODES_A)))

# First and second order of the shift, separated with a small error of both signs
DC = heat_capacity(T0, soft * MODES_A) - heat_capacity(T0, MODES_A)
small = 1.0
up_small, down_small = transition(small) - T0, transition(-small) - T0
odd_part = 0.5 * (up_small - down_small)
even_part = 0.5 * (up_small + down_small)
even_formula = -DC * small**2 / (2 * T0 * DS**3)
assert abs(odd_part / (small / DS) - 1) < 1e-3
assert abs(even_part / even_formula - 1) < 0.02

# The 10 meV error itself; 5 percent allows for the heat-capacity difference
linear_shift = ERROR / DS
up, down = transition(ERROR) - T0, transition(-ERROR) - T0
second_order = -DC * ERROR**2 / (2 * T0 * DS**3)
assert abs(linear_shift - 230) < 5
assert abs(up / linear_shift - 1) < 0.05
assert abs(down / -linear_shift - 1) < 0.05

# The same error per atom: large upward shift, or no transition at all
atom_error = ATOMS * ERROR
atom_linear = atom_error / DS
atom_up = transition(atom_error) - T0
assert abs(atom_up / atom_linear - 1) < 0.06
scan = np.array([gibbs(T, -atom_error) for T in np.linspace(5, 3000, 300)])
assert scan.max() < 0

# Entropy error at fixed enthalpy difference at T0
DH = T0 * DS
entropy_results = []
for dS in (0.1 * KB, -0.1 * KB):
    s_new = softening_for(DS + dS)
    static_new = DH - T0 * (DS + dS) - vib_difference(T0, s_new)
    T_new = brentq(lambda T: static_new + vib_difference(T, s_new), 50, 4000)
    T_rule = DH / (DS + dS)
    assert abs(T_new - T_rule) < 5         # residual is the heat-capacity term
    entropy_results.append((dS / KB, T_rule, T_new))

# Zero-point energy left out of the phonon free energy
zero_point_difference = 0.5 * (soft - 1) * MODES_A.sum()
zero_point_shift = transition(zero_point=False) - T0
assert abs(zero_point_shift / (-zero_point_difference / DS) - 1) < 0.06

# Stability at the temperature of use
T_use = 358.0
margin = gibbs(T_use)
assert gibbs(T_use, -0.99 * margin) > 0 > gibbs(T_use, -1.01 * margin)
assert abs(transition(-margin) - T_use) < 1e-5

# Some neglected effects, as energies added to DG (rough round inputs).
# The polarization is typical of the switched average of a polycrystalline film;
# that of an aligned polar phase may be more than twice as large, and the field
# term grows with it. The depolarizing field in a thin film is not included.
volume_nm3, field_MVcm, polar_uCcm2 = 0.034, 1.0, 20.0
breakdown_MVcm, eps_difference = 4.0, 10.0
film_nm, interface_Jm2 = 10.0, 0.05
stress_GPa, area_strain = 1.0, 0.015
volume = volume_nm3 * 1e-27
field = field_MVcm * 1e8
effects = {
    "field on polarization": field * polar_uCcm2 * 1e-2 * volume / MEV,
    "dielectric difference": -0.5 * const.epsilon_0 * eps_difference
                             * field**2 * volume / MEV,
    "two film interfaces": -2 * interface_Jm2 / (film_nm * 1e-9) * volume / MEV,
    "biaxial stress, held fixed (either sign)": stress_GPa * 1e9 * area_strain * volume / MEV,
}

print(f"Boltzmann constant: {KB:.6f} meV/K")
print(f"enthalpy error: {ERROR:.1f} meV/f.u. = {ERROR*MEV*const.N_A/1e3:.3f} kJ/mol")
print(f"transition entropy: {DS:.6f} meV/K per f.u. = {DS*MEV*const.N_A:.3f} J/(mol K)")
print(f"first-order shift: {linear_shift:.1f} K")
print(f"model transition temperature T0: {T0:.0f} K")
print(f"enthalpy difference at T0: {DH:.2f} meV/f.u.")
print("mode energies of phase A (meV):", *[f"{m:.0f}" for m in MODES_A])
print(f"mode ratio B/A, quantum at T0: {soft:.4f}")
print(f"mode ratio B/A, classical rule: {soft_classical:.4f}")
print(f"entropy difference from numerical slope at T0: {slope_entropy/KB:.5f} kB")
print(f"entropy difference at {T_hot:.0f} K, slope: {hot_entropy/KB:.5f} kB")
print(f"entropy difference, classical formula: {classical_entropy/KB:.5f} kB")
print(f"static energy difference: {static:.2f} meV/f.u.")
print(f"heat-capacity difference at T0: {DC/KB:.4f} kB")
print(f"error of 1 meV, odd part of shift: {odd_part:.4f} K")
print(f"error of 1 meV, first-order formula: {small/DS:.4f} K")
print(f"error of 1 meV, even part of shift: {even_part:.5f} K")
print(f"error of 1 meV, second-order formula: {even_formula:.5f} K")
print(f"second-order term for 10 meV: {second_order:.2f} K")
print(f"error +10 meV: shift {up:+.1f} K, transition at {T0+up:.1f} K")
print(f"error -10 meV: shift {down:+.1f} K, transition at {T0+down:.1f} K")
print(f"10 meV per atom: {atom_error:.0f} meV/f.u., first-order shift {atom_linear:.1f} K")
print(f"+10 meV per atom: root shift {atom_up:+.1f} K")
print(f"-10 meV per atom: largest DG from 5 to 3000 K {scan.max():.2f} meV/f.u.")
for dS, T_rule, T_new in entropy_results:
    print(f"entropy error {dS:+.1f} kB: rule {T_rule:.1f} K, root {T_new:.1f} K")
print(f"zero-point energy difference: {zero_point_difference:.2f} meV/f.u.")
print(f"shift if zero-point energy is omitted: {zero_point_shift:+.1f} K")
print(f"temperature of use: {T_use:.0f} K")
print(f"DG at temperature of use: {margin:.2f} meV/f.u.")
print(f"DG there with error -10 meV: {gibbs(T_use, -ERROR):.2f} meV/f.u.")
print(f"volume per formula unit: {volume_nm3:.3f} nm^3")
print(f"field: {field_MVcm:.1f} MV/cm; rough breakdown field: {breakdown_MVcm:.1f} MV/cm")
print(f"polarization: {polar_uCcm2:.0f} uC/cm2")
print(f"relative permittivity difference: {eps_difference:.0f}")
print(f"film thickness: {film_nm:.0f} nm")
print(f"interface energy, A minus B: {interface_Jm2:.2f} J/m2 per interface")
print(f"stress: {stress_GPa:.1f} GPa; area strain: {100*area_strain:.1f} percent")
for name, energy in effects.items():
    print(f"{name}: {energy:+.3f} meV/f.u., shift {transition(energy)-T0:+.1f} K")
print("finished without a failed check")
```

It prints:

```
Boltzmann constant: 0.086173 meV/K
enthalpy error: 10.0 meV/f.u. = 0.965 kJ/mol
transition entropy: 0.043087 meV/K per f.u. = 4.157 J/(mol K)
first-order shift: 232.1 K
model transition temperature T0: 700 K
enthalpy difference at T0: 30.16 meV/f.u.
mode energies of phase A (meV): 15 20 25 35 45 50 60 70 80
mode ratio B/A, quantum at T0: 0.9432
mode ratio B/A, classical rule: 0.9460
entropy difference from numerical slope at T0: 0.50000 kB
entropy difference at 20000 K, slope: 0.52623 kB
entropy difference, classical formula: 0.52627 kB
static energy difference: 33.39 meV/f.u.
heat-capacity difference at T0: 0.0499 kB
error of 1 meV, odd part of shift: 23.2104 K
error of 1 meV, first-order formula: 23.2090 K
error of 1 meV, even part of shift: -0.03841 K
error of 1 meV, second-order formula: -0.03836 K
second-order term for 10 meV: -3.84 K
error +10 meV: shift +229.2 K, transition at 929.2 K
error -10 meV: shift -238.0 K, transition at 462.0 K
10 meV per atom: 30 meV/f.u., first-order shift 696.3 K
+10 meV per atom: root shift +679.1 K
-10 meV per atom: largest DG from 5 to 3000 K -7.97 meV/f.u.
entropy error +0.1 kB: rule 583.3 K, root 582.2 K
entropy error -0.1 kB: rule 875.0 K, root 873.2 K
zero-point energy difference: -11.36 meV/f.u.
shift if zero-point energy is omitted: +260.1 K
temperature of use: 358 K
DG at temperature of use: 14.09 meV/f.u.
DG there with error -10 meV: 4.09 meV/f.u.
volume per formula unit: 0.034 nm^3
field: 1.0 MV/cm; rough breakdown field: 4.0 MV/cm
polarization: 20 uC/cm2
relative permittivity difference: 10
film thickness: 10 nm
interface energy, A minus B: 0.05 J/m2 per interface
stress: 1.0 GPa; area strain: 1.5 percent
field on polarization: +4.244 meV/f.u., shift +97.9 K
dielectric difference: -0.094 meV/f.u., shift -2.2 K
two film interfaces: -2.122 meV/f.u., shift -49.4 K
biaxial stress, held fixed (either sign): +3.183 meV/f.u., shift +73.5 K
finished without a failed check
```
